# Slater's virial relations for diatomic and polyatomic molecules: test program

```python
"""
Virial relations for electrons in the field of fixed nuclei:
    T = -E - sum_A R_A . grad_A E,     V = 2 E + sum_A R_A . grad_A E,
and for a diatomic molecule the sum is R dE/dR.
E: total energy with nuclear repulsion; T: electronic kinetic energy;
V: all Coulomb energy with nuclear repulsion; R_A: nuclear positions.
H2+ is solved in a converged spheroidal basis. Water is treated by
restricted Hartree-Fock in a finite basis, where the relation acquires the
defect dE/d(ln c) when all Gaussian exponents are multiplied by c**2.
Atomic units (hartree, bohr) are used throughout.
"""
import numpy as np
from numpy.polynomial import laguerre, legendre
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import gto, scf

BOHR_IN_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
HARTREE_IN_EV = physical_constants["Hartree energy in eV"][0]


def slope(function, x, step):
    """Fourth-order central difference."""
    near = function(x + step) - function(x - step)
    far = function(x + 2 * step) - function(x - 2 * step)
    return (8 * near - far) / (12 * step)


# ---------------------------------------------------------------- H2+
# xi = (r_a + r_b)/R, eta = (r_a - r_b)/R; basis: Laguerre x Legendre.
N_RADIAL, N_ANGULAR = 16, 32
x_nodes, x_weights = laguerre.laggauss(24)
lag = laguerre.lagval(x_nodes, np.eye(N_RADIAL))
dlag = laguerre.lagval(x_nodes, laguerre.lagder(np.eye(N_RADIAL)))
eta, eta_weights = legendre.leggauss(40)
leg_norm = np.sqrt(np.arange(N_ANGULAR) + 0.5)[:, None]
leg = leg_norm * legendre.legval(eta, np.eye(N_ANGULAR))
dleg = leg_norm * legendre.legval(eta, legendre.legder(np.eye(N_ANGULAR)))


def solve_h2plus(distance, parity=0, decay=1.3):
    """Return E, T, V of the lowest sigma state; parity 0 = g, 1 = u.
    The decay constant (1/bohr) is fixed, but xi and eta stretch with
    the internuclear distance. Once the radial expansion is converged,
    the virial relations hold even if the angular set is truncated."""
    alpha = decay * distance / 2
    half = distance / 2
    xi = 1 + x_nodes / (2 * alpha)
    weights = x_weights / (2 * alpha)
    dradial = 2 * alpha * (dlag - lag / 2)
    p, dp = leg[parity::2], dleg[parity::2]
    x0 = (lag * weights) @ lag.T
    x1 = (lag * weights * xi) @ lag.T
    x2 = (lag * weights * xi**2) @ lag.T
    xk = (dradial * weights * (xi**2 - 1)) @ dradial.T
    y0 = (p * eta_weights) @ p.T
    y2 = (p * eta_weights * eta**2) @ p.T
    yk = (dp * eta_weights * (1 - eta**2)) @ dp.T
    overlap = half**3 * (np.kron(x2, y0) - np.kron(x0, y2))
    kinetic = 0.5 * half * (np.kron(xk, y0) + np.kron(x0, yk))
    attraction = -2 * half**2 * np.kron(x1, y0)
    value, vector = eigh(kinetic + attraction, overlap,
                         subset_by_index=[0, 0])
    c = vector[:, 0]
    t = c @ kinetic @ c
    v = c @ attraction @ c + 1 / distance
    return value[0] + 1 / distance, t, v


def h2plus_slope(distance, parity=0):
    return slope(lambda r: solve_h2plus(r, parity)[0],
                 distance, 0.005 * distance)


for r in (1.0, 2.0, 8.0):
    assert abs(solve_h2plus(r)[0] - solve_h2plus(r, decay=1.5)[0]) < 1e-7

r_eq = brentq(h2plus_slope, 1.8, 2.2, xtol=1e-9)
e_eq, t_eq, v_eq = solve_h2plus(r_eq)
assert abs(t_eq + e_eq) < 1e-7 and abs(v_eq - 2 * e_eq) < 1e-7

print("H2+ (energies in hartree, R in bohr, dE/dR in hartree/bohr)")
print(f"equilibrium R = {r_eq:.5f} bohr = {r_eq*BOHR_IN_ANGSTROM:.5f} angstrom")
print(f"binding energy E(inf)-E = {-0.5-e_eq:.6f} hartree"
      f" = {(-0.5-e_eq)*HARTREE_IN_EV:.4f} eV")
print("state R | E | dE/dR | T direct | -E-R dE/dR | V direct | 2E+R dE/dR")
gerade = {}
for label, parity, r in (("g", 0, 1.0), ("g", 0, r_eq), ("g", 0, 4.0),
                         ("g", 0, 8.0), ("u", 1, 2.0)):
    e, t, v = solve_h2plus(r, parity)
    de = h2plus_slope(r, parity)
    t_formula, v_formula = -e - r * de, 2 * e + r * de
    assert abs(t - t_formula) < 1e-7
    assert abs(v - v_formula) < 1e-7
    if parity == 0:
        gerade[r] = (e, t, v)
    print(f"{label} {r:.4f} | {e:.6f} | {de:.6f} | {t:.6f} | "
          f"{t_formula:.6f} | {v:.6f} | {v_formula:.6f}")

print("changes from H atom + proton (hartree): R | dE | dT | dV")
for r, (e, t, v) in gerade.items():
    print(f"{r:.4f} | {e+0.5:.6f} | {t-0.5:.6f} | {v+1:.6f}")
assert t_eq > 0.5 and v_eq < -1
for r in (4.0, 8.0):
    assert gerade[r][1] < 0.5 and gerade[r][2] > -1

# Long range: energy change -C/R**4 implies dT/dE = 3 and dV/dE = -2.
r_far = 25.0
e_far, t_far, v_far = solve_h2plus(r_far)
ratio_t = (t_far - 0.5) / (e_far + 0.5)
ratio_v = (v_far + 1) / (e_far + 0.5)
assert abs(ratio_t - 3) < 0.05 and abs(ratio_v + 2) < 0.05
print(f"R = {r_far:.0f} bohr: energy change = {e_far+0.5:.4e} hartree")
print(f"  ratios: dT/dE = {ratio_t:.4f}, dV/dE = {ratio_v:.4f}")

# Integral form of T = -d(R E)/dR, free of numerical differentiation.
nodes, node_weights = legendre.leggauss(12)
r_low, r_high = 1.0, 4.0
r_grid = (r_low + r_high) / 2 + (r_high - r_low) / 2 * nodes
t_grid = np.array([solve_h2plus(r)[1] for r in r_grid])
integral_t = (r_high - r_low) / 2 * node_weights @ t_grid
boundary = r_low * gerade[r_low][0] - r_high * gerade[r_high][0]
assert abs(integral_t - boundary) < 1e-6
print(f"integral of T, R = 1 to 4 bohr: {integral_t:.6f} hartree bohr")
print(f"R1 E(R1) - R2 E(R2): {boundary:.6f} hartree bohr")

# A dilated ground-state function gives an upper bound at geometry lam*R.
r_ref = 2.0
e_ref, t_ref, v_ref = solve_h2plus(r_ref)
print("dilated function from R = 2 bohr: lambda | bound | exact E (hartree)")
for lam in (0.8, 1.25):
    bound = t_ref / lam**2 + v_ref / lam
    exact = solve_h2plus(lam * r_ref)[0]
    assert exact < bound
    print(f"{lam:.2f} | {bound:.6f} | {exact:.6f}")

# ---------------------------------------------------------------- water
BOND_1, BOND_2, ANGLE_DEG = 1.9, 2.2, 105.0


def build_water(bond_1, bond_2, log_scale=0.0):
    """Water with every 6-31G exponent multiplied by exp(2*log_scale)."""
    factor = np.exp(2 * log_scale)
    basis = {}
    for symbol in ("O", "H"):
        basis[symbol] = [
            [shell[0]] + [[prim[0] * factor] + list(prim[1:])
                          for prim in shell[1:]]
            for shell in gto.basis.load("6-31g", symbol)]
    angle = np.radians(ANGLE_DEG)
    atoms = [["O", (0.0, 0.0, 0.0)],
             ["H", (bond_1, 0.0, 0.0)],
             ["H", (bond_2 * np.cos(angle), bond_2 * np.sin(angle), 0.0)]]
    return gto.M(atom=atoms, unit="Bohr", basis=basis, verbose=0)


def run_scf(mol):
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-7, 100
    mf.kernel()
    assert mf.converged
    return mf


def energy_parts(mol, density):
    """Kinetic and total Coulomb energy from the integrals."""
    t = np.einsum("ij,ji", density, mol.intor("int1e_kin"))
    v = np.einsum("ij,ji", density, mol.intor("int1e_nuc"))
    two_electron = scf.RHF(mol).get_veff(mol, density)
    v += 0.5 * np.einsum("ij,ji", density, two_electron)
    return t, v + mol.energy_nuc()


def water_energy(bond_1, bond_2, log_scale=0.0):
    return run_scf(build_water(bond_1, bond_2, log_scale)).e_tot


def analyse(log_scale):
    mol = build_water(BOND_1, BOND_2, log_scale)
    mf = run_scf(mol)
    density = mf.make_rdm1()
    t, v = energy_parts(mol, density)
    assert abs(t + v - mf.e_tot) < 1e-8
    gradient = mf.nuc_grad_method().kernel()
    return mf.e_tot, t, v, gradient, mol.atom_coords(), density


e_w, t_w, v_w, grad_w, pos_w, density_w = analyse(0.0)
sum_w = np.sum(pos_w * grad_w)

# Dilation law with electron repulsion: same coefficients, stretched basis.
lam = 1.1
stretched = build_water(lam * BOND_1, lam * BOND_2, -np.log(lam))
t_s, v_s = energy_parts(stretched, density_w)
assert abs(t_s - t_w / lam**2) < 1e-7
assert abs(v_s - v_w / lam) < 1e-7

# Independence of the origin, and the form in bond lengths at fixed angle.
shifted_sum = np.sum((pos_w + np.array([1.0, -2.0, 3.0])) * grad_w)
assert abs(shifted_sum - sum_w) < 1e-5
d_bond_1 = slope(lambda b: water_energy(b, BOND_2), BOND_1, 0.005)
d_bond_2 = slope(lambda b: water_energy(BOND_1, b), BOND_2, 0.005)
sum_bonds = BOND_1 * d_bond_1 + BOND_2 * d_bond_2
assert abs(sum_bonds - sum_w) < 1e-5


def scale_slope(log_scale):
    return slope(lambda s: water_energy(BOND_1, BOND_2, s), log_scale, 0.003)


# Tolerances of 1e-5 allow for the first-order effect of SCF convergence on T.
defect = 2 * t_w + v_w + sum_w
de_dlnc = scale_slope(0.0)
assert abs(defect - de_dlnc) < 1e-5
assert abs(defect) > 1e-4

# The optimum scale is located from energies alone.
best_log = brentq(scale_slope, -0.03, 0.03, xtol=1e-9)
e_o, t_o, v_o, grad_o, pos_o, _ = analyse(best_log)
sum_o = np.sum(pos_o * grad_o)
assert e_o < e_w
assert abs(t_o - (-e_o - sum_o)) < 1e-5
assert abs(v_o - (2 * e_o + sum_o)) < 1e-5

print("water, RHF/6-31G (energies in hartree)")
print(f"bonds {BOND_1:.1f} and {BOND_2:.1f} bohr, angle {ANGLE_DEG:.0f} degrees")
print(f"unscaled basis: E = {e_w:.6f}, T = {t_w:.6f}, V = {v_w:.6f}")
print(f"dilation by {lam:.1f}: T = {t_s:.6f}, T/lambda^2 = {t_w/lam**2:.6f}")
print(f"dilation by {lam:.1f}: V = {v_s:.6f}, V/lambda = {v_w/lam:.6f}")
print(f"dE/dr1 = {d_bond_1:.6f}, dE/dr2 = {d_bond_2:.6f} hartree/bohr")
print(f"sum R.grad E = {sum_w:.6f}, after origin shift = {shifted_sum:.6f}")
print(f"r1 dE/dr1 + r2 dE/dr2 = {sum_bonds:.6f}")
print(f"defect 2T+V+sum = {defect:.6f}, dE/d(ln c) = {de_dlnc:.6f}")
print(f"optimal scale c = {np.exp(best_log):.7f} (dimensionless)")
print(f"optimal basis: E = {e_o:.6f}, sum R.grad E = {sum_o:.6f}")
print(f"T direct = {t_o:.6f}, -E-sum = {-e_o-sum_o:.6f}")
print(f"V direct = {v_o:.6f}, 2E+sum = {2*e_o+sum_o:.6f}")
print(f"energy gained by scaling = {e_w-e_o:.3e} hartree")
print("success")
```

Output:

```
H2+ (energies in hartree, R in bohr, dE/dR in hartree/bohr)
equilibrium R = 1.99719 bohr = 1.05687 angstrom
binding energy E(inf)-E = 0.102635 hartree = 2.7928 eV
state R | E | dE/dR | T direct | -E-R dE/dR | V direct | 2E+R dE/dR
g 1.0000 | -0.451786 | -0.520962 | 0.972748 | 0.972748 | -1.424535 | -1.424535
g 1.9972 | -0.602635 | 0.000000 | 0.602635 | 0.602635 | -1.205269 | -1.205269
g 4.0000 | -0.546085 | 0.026992 | 0.438115 | 0.438115 | -0.984200 | -0.984200
g 8.0000 | -0.502570 | 0.001995 | 0.486607 | 0.486607 | -0.989177 | -0.989177
u 2.0000 | -0.167534 | -0.318168 | 0.803870 | 0.803870 | -0.971404 | -0.971404
changes from H atom + proton (hartree): R | dE | dT | dV
1.0000 | 0.048214 | 0.472748 | -0.424535
1.9972 | -0.102635 | 0.102635 | -0.205269
4.0000 | -0.046085 | -0.061885 | 0.015800
8.0000 | -0.002570 | -0.013393 | 0.010823
R = 25 bohr: energy change = -5.8008e-06 hartree
  ratios: dT/dE = 3.0168, dV/dE = -2.0168
integral of T, R = 1 to 4 bohr: 1.732553 hartree bohr
R1 E(R1) - R2 E(R2): 1.732553 hartree bohr
dilated function from R = 2 bohr: lambda | bound | exact E (hartree)
0.80 | -0.565150 | -0.590937
1.25 | -0.578437 | -0.593824
water, RHF/6-31G (energies in hartree)
bonds 1.9 and 2.2 bohr, angle 105 degrees
unscaled basis: E = -75.952771, T = 75.598227, V = -151.550998
dilation by 1.1: T = 62.477873, T/lambda^2 = 62.477873
dilation by 1.1: V = -137.773634, V/lambda = -137.773634
dE/dr1 = 0.045238, dE/dr2 = 0.116573 hartree/bohr
sum R.grad E = 0.342412, after origin shift = 0.342412
r1 dE/dr1 + r2 dE/dr2 = 0.342412
defect 2T+V+sum = -0.012132, dE/d(ln c) = -0.012132
optimal scale c = 1.0001090 (dimensionless)
optimal basis: E = -75.952772, sum R.grad E = 0.342376
T direct = 75.610396, -E-sum = 75.610396
V direct = -151.563168, 2E+sum = -151.563168
energy gained by scaling = 6.615e-07 hartree
success
```
